Closed-form distributions of relaxation times: comments in the margin

1. Beside "Z = ∫ γ(ln τ)/(1 + jωτ) d ln τ"

Signals vary as e^(+jωt), with j² = −1, and s stands for jω. A resistor r in parallel with a capacitor C then has the impedance r/(1 + sτ) with τ = rC. The integral runs over all real ln τ and adds such elements in series. Its premises are that γ is real, continuous, bounded and integrable over ln τ. A series resistance R∞, if present, has already been subtracted from Z.

Because the measure is d ln τ, which has no unit, γ has the unit of Z. The same content per unit of log10 τ is γ ln 10, and per unit of τ it is γ/τ.

2. Beside "continue Z to complex frequency"

Write s = |s| e^(jθ) with |θ| < π. If |θ| ≤ π/2, the real part of 1 + sτ is at least 1. If |θ| > π/2, then |1 + sτ| is the distance from the point −1 to a point on the ray of angle θ, and this distance is at least |sin θ|. On any closed bounded region that avoids the negative real axis and the origin, the denominator is therefore bounded away from zero, uniformly in τ. The integral converges uniformly there, and each integrand is analytic in s. Hence Z is analytic in the whole plane cut along s ≤ 0.

By the identity theorem, the values of Z on s = jω, ω > 0, fix Z throughout the cut plane. A closed formula for Z must accordingly be continued with |arg s| < π. For a power this means (sτ0)^α = |sτ0|^α e^(jαθ).

3. Beside "set jω = −1/τ"

The point −1/τ lies on the cut, so it has to be approached from two sides. Let x = ln τ, let 0 < δ < π, and take

s₊ = e^(+j(π−δ))/τ,  s₋ = e^(−j(π−δ))/τ.

As δ → 0 they reach the upper and the lower edge. Starting from s = jω with ω > 0, the upper edge is reached by a turn through +π/2. The lower edge is reached by a turn through −3π/2, which passes the positive real axis and does not cross the cut.

With y = ln τ′ as integration variable, e^(±jπ) = −1 gives

1 + s₊τ′ = 1 − e^(y−x) e^(−jδ),
1 + s₋τ′ = 1 − e^(y−x) e^(+jδ).

4. Beside "the discontinuity yields γ"

Put v = y − x and w = e^v. The difference of the two integrands, apart from γ, is

1/(1 − w e^(jδ)) − 1/(1 − w e^(−jδ))
= w (e^(jδ) − e^(−jδ))/(1 − 2w cos δ + w²)
= 2j w sin δ/(1 − 2w cos δ + w²)
= j sin δ/(cosh v − cos δ).

The last step divides numerator and denominator by 2w and uses w + 1/w = 2 cosh v. Therefore

[Z(s₋) − Z(s₊)]/(2πj) = ∫ γ(y) K_δ(y − x) dy,
K_δ(v) = sin δ/[2π (cosh v − cos δ)].

The kernel is positive. It remains to show that it picks out γ(x).

5. Beside "the kernel tends to a delta function"

For 0 < a < π,

d/dv { 2 arctan[tan(a/2) tanh(v/2)] } = sin a/(cosh v + cos a).

To verify this, write k = tan(a/2) and t = tanh(v/2). The derivative is k(1 − t²)/(1 + k²t²). Multiplying numerator and denominator by cosh²(v/2) cos²(a/2) turns the numerator into (sin a)/2. The denominator becomes cosh²(v/2) cos²(a/2) + sinh²(v/2) sin²(a/2) = (cosh v + cos a)/2.

As v goes from −∞ to ∞, the arctangent expression rises from −a to a, so the integral of the right-hand side is 2a. Choosing a = π − δ gives sin a = sin δ and cos a = −cos δ, hence

∫ K_δ(v) dv = (π − δ)/π = 1 − δ/π.

Now fix η > 0. Where |v| ≥ η, replacing cos δ by 1 makes the denominator smaller, and ∫ from η to ∞ of dv/(cosh v − 1) equals coth(η/2) − 1. The area of the kernel outside |v| < η is thus at most (sin δ/π)[coth(η/2) − 1], which tends to 0 with δ.

Let M bound |γ|. Then

|∫ γ(y) K_δ(y − x) dy − (1 − δ/π) γ(x)|
≤ max over |y − x| ≤ η of |γ(y) − γ(x)| + 2M (sin δ/π)[coth(η/2) − 1].

Continuity makes the first term as small as desired by the choice of η. With η then fixed, δ → 0 removes the second. The inversion formula follows:

γ(ln τ) = lim [Z(s₋) − Z(s₊)]/(2πj), δ → 0.

Since γ is real, Z(s₋) is the complex conjugate of Z(s₊), and the formula can also be written γ(ln τ) = −(1/π) lim Im Z(s₊). The minus sign belongs to the upper edge. Two functions γ that satisfy the premises and give the same Z are equal, because the formula computes both from the same Z.

6. Beside "for the depressed arc, insert Z = R/(1 + (jωτ0)^α)"

Let R > 0, τ0 > 0 and 0 < α < 1. A pole would require (sτ0)^α = −1, hence α|θ| = π or an odd multiple of it. But α|θ| < π in the cut plane, so there is no pole. On the edges α|θ| = απ < π, and the denominator does not vanish there either.

With u = (τ0/τ)^α, the edge values are

Z₊ = R/(1 + u e^(jαπ)),  Z₋ = R/(1 + u e^(−jαπ)).

Their difference is

Z₋ − Z₊ = R u (e^(jαπ) − e^(−jαπ))/(1 + 2u cos απ + u²)
= 2j R u sin απ/(1 + 2u cos απ + u²).

Division by 2πj, and then of numerator and denominator by u, gives

γ = (R/π) sin απ/(u + 1/u + 2 cos απ).

Because ln u = −α ln(τ/τ0) and cosh is even, u + 1/u = 2 cosh[α ln(τ/τ0)]. Thus

γ(ln τ) = (R/2π) sin(απ)/{cosh[α ln(τ/τ0)] + cos(απ)}.

7. Beside "this is the distribution of the arc"

The inversion formula says what γ must be if a distribution exists. That this γ gives back Z needs a separate argument, and Cauchy's theorem supplies it.

Take a point s off the cut and a closed contour around it. The contour runs counterclockwise on a circle of radius Λ from the lower to the upper edge, inward along the upper edge, around the origin on a circle of radius ε, and outward along the lower edge. Z is analytic inside, so

Z(s) = (1/2πj) ∮ Z(z)/(z − s) dz.

On the large circle Z tends to 0 as Λ^(−α), while the length of the circle divided by |z − s| stays bounded. On the small circle Z stays bounded, while the length tends to 0. Both contributions vanish as Λ → ∞ and ε → 0.

On the edges put z = −p, with p > 0. Then dz/(z − s) = dp/(p + s), and p decreases on the upper edge and increases on the lower one. Hence

Z(s) = ∫ from 0 to ∞ of [(Z₋ − Z₊)/(2πj)] dp/(p + s).

The bracket is γ at τ = 1/p. Further, dp/(p + s) = (dp/p)/(1 + s/p), and dp/p becomes d ln τ once the limits are put in ascending order. The result is Z(s) = ∫ γ(ln τ)/(1 + sτ) d ln τ, as required. The γ found here is continuous, has its maximum at τ = τ0, and falls off as e^(−α|ln(τ/τ0)|), so it meets the premises of the first comment.

8. Beside "a peak of area R"

Set a = απ and v = α ln(τ/τ0) in the arctangent formula. The area is (R/2π)(1/α)(2απ) = R. The share of R carried by |ln(τ/τ0)| ≤ X is

F(X) = [2/(πα)] arctan[tan(απ/2) tanh(αX/2)].

At τ = τ0 the height is (R/2π) sin απ/(1 + cos απ) = (R/2π) tan(απ/2). Half this height requires cosh(αX) + cos απ = 2(1 + cos απ), so

X½ = arcosh(2 + cos απ)/α,

and the full width at half height is 2X½ on the ln τ axis.

With δ = (1 − α)π the distribution is R K_δ(α ln(τ/τ0)). As α → 1 its area stays R while the kernel concentrates at zero, so it tends to a single line of weight R at τ0. This agrees with Z = R/(1 + sτ0).

9. Beside "the tanh element contains √(jω)"

Let Z = R tanh(q)/q with q = √(sτ_d), R > 0 and τ_d > 0. Since tanh(q)/q is even in q, changing the sign of the root changes nothing. Z is therefore single-valued in s, and its two edge values agree wherever Z is finite. The continuous part of γ is zero, and what is left comes from poles.

At q = 0 the quotient tends to 1, so s = 0 is no pole. The poles lie where cosh q = 0, that is, at q = ±j(n − 1/2)π with n = 1, 2, 3, … Squaring gives

s_n = −(n − 1/2)²π²/τ_d = −1/τ_n,  τ_n = τ_d/[(n − 1/2)²π²].

Write Z = R sinh q/(q cosh q). From dq/ds = τ_d/(2q), the derivative of cosh q with respect to s is τ_d sinh q/(2q). It differs from zero at s_n, so the pole is simple, with residue

(R sinh q/q)/(τ_d sinh q/(2q)) = 2R/τ_d.

A line of weight g_n contributes g_n/(1 + sτ_n), whose residue at s_n is g_n/τ_n. Equating the two,

g_n = 2Rτ_n/τ_d = 2R/[(n − 1/2)²π²].

10. Beside "expand in partial fractions"

Matching poles leaves room for an added function without poles. To exclude it, consider the circles |q| = Nπ with N = 1, 2, 3, …, and write q = c + jb with real c and b. Then

|tanh q|² = (sinh²c + sin²b)/(sinh²c + cos²b).

If |c| ≥ 1, this is at most coth²c ≤ coth²1. If |c| < 1, then Nπ − |b| = c²/(Nπ + |b|) < 1/π, which is below π/4. Hence cos²b > 1/2 > sin²b, and the quotient is below 1. In both cases |tanh q| ≤ coth 1, so |Z| ≤ R coth 1/(Nπ) on the circle |s| = N²π²/τ_d.

The integral of Z(z)/(z − s) over this circle tends to 0 as N → ∞. By the residue theorem it equals 2πj times the sum of Z(s) and the terms (2R/τ_d)/(s_n − s) of the enclosed poles. Therefore

Z(s) = Σ (2R/τ_d)/(s + 1/τ_n) = Σ g_n/(1 + sτ_n),

with no remainder. In terms of the distribution, γ(ln τ) = Σ g_n δ(ln τ − ln τ_n), where δ( ) is the Dirac delta. Setting s = 0 gives Σ g_n = R.

11. Beside "an interphase film arc with α = 0.9"

Take a model interphase film on lithium metal whose impedance, referred to unit area, is the depressed arc with α = 0.9. Its resistance is assumed to be R = 80 Ω cm², and the apex of the arc is assumed to lie at f0 = 500 cycles per second.

The apex fixes τ0. With m = (ωτ0)^α and φ = απ/2,

−Im Z = R sin φ/(m + 1/m + 2 cos φ),

which is largest where m + 1/m is smallest, at m = 1. Thus τ0 = 1/(2πf0) = 3.18 × 10⁻⁴ s, and the apex height is (R/2) tan(απ/4).

The distribution then has these values:

Height at τ0: 80.4 Ω cm² per unit of ln τ
Full width at half height: 0.692 in ln τ, or 0.301 decades
Half-height points: τ = 2.25 × 10⁻⁴ s and τ = 4.50 × 10⁻⁴ s
Share of R between them: 54.7 percent
Height at 10τ0 or τ0/10, relative to the peak: 1.59 percent

More than half of the model film's resistance lies between the half-height points.

At ω = 1/τ0 an element of the distribution contributes γ/[2 cosh(ln(τ/τ0))] to −Im Z. Numerical integration over ln τ gives 34.16 Ω cm², and the apex formula gives 34.16 Ω cm².